# Floquet Green's functions of a gated chain by matrix continued fractions

An electron of 10 meV meets a 40 nm gate whose 8 meV barrier is modulated by 5 meV at 1 THz. If the calculation keeps states that have gained or lost at most one photon, the total transmission is 0.6045. A continued fraction and a direct matrix inversion then agree to about $2\times10^{-14}$, and the probabilities add to one within $3\times10^{-16}$. The converged answer, however, is 0.5605. Two checks are passed to machine precision by a number that is 8 % too high. A case small enough for pencil and paper shows why.

## One driven level, by hand

Take one isolated level at energy zero, driven by $V_1\cos\omega t=w(e^{-i\omega t}+e^{i\omega t})$ with $w=V_1/2$. Let $G_n$ be the amplitude to have gained $n$ photons after starting at energy $E$. As derived below in general, these amplitudes obey

$$A_nG_n-wG_{n-1}-wG_{n+1}=\delta_{n0},\qquad A_n=E+n\hbar\omega .$$

Choose $E=1$, $\hbar\omega=2$, $w=1/2$ in some energy unit. Then $A_{-2},\dots,A_2=-3,-1,1,3,5$.

**Keep $|n|\le1$.** The outer equations contain one neighbour each:

$$3G_1=\tfrac12G_0,\qquad -G_{-1}=\tfrac12G_0 .$$

Inserting $G_1=G_0/6$ and $G_{-1}=-G_0/2$ in the central equation gives

$$\left(1-\tfrac1{12}+\tfrac14\right)G_0=1,\qquad G_0=\tfrac67,\quad G_1=\tfrac17,\quad G_{-1}=-\tfrac37 .$$

Direct inversion of the $3\times3$ matrix gives the central element as cofactor over determinant. The cofactor is $(-1)(3)=-3$. The determinant is $(-1)(1)(3)-\frac14(3)-\frac14(-1)=-\frac72$. The quotient is again $6/7$: elimination and inversion solve the same three equations.

**Keep $|n|\le2$.** Now $G_2=\frac1{10}G_1$, so the equation for $n=1$ becomes $(3-\frac1{20})G_1=\frac12G_0$. On the other side $G_{-2}=-\frac16G_{-1}$, and $(-1+\frac1{12})G_{-1}=\frac12G_0$. Hence

$$G_0=\cfrac{1}{1-\cfrac{1/4}{3-\cfrac{1/4}{5}}-\cfrac{1/4}{-1-\cfrac{1/4}{-3}}}
=\frac{1}{1-\frac5{59}+\frac3{11}}=\frac{649}{771}\approx0.8418 .$$

The earlier value was 0.8571. Each further photon adds a storey to both fractions. Agreement with inversion at a given size says that the fraction was evaluated correctly; it says nothing about the storeys left out.

## The equations for a chain with leads

Let the gated chain have $M$ sites and

$$H(t)=h+We^{-i\omega t}+W^\dagger e^{i\omega t}.$$

For a gate potential $V_1\cos\omega t$ on all sites, $W=(V_1/2)\mathbf 1$. The leads are static, and the electrons are independent. The retarded function satisfies

$$i\hbar\,\partial_tG(t,t')-H(t)G(t,t')-\int dt_1\,\Sigma(t-t_1)G(t_1,t')=\delta(t-t'),$$

where $\Sigma$ describes escape into the leads. Since $H$ is periodic, write

$$G(t,t')=\int\frac{dE}{2\pi\hbar}\,e^{-iE(t-t')/\hbar}\sum_k e^{-ik\omega t}G_k(E).$$

The term $k$ oscillates in $t$ with energy $E+k\hbar\omega$. The derivative therefore gives the factor $E+k\hbar\omega$, and the static leads contribute $\Sigma(E+k\hbar\omega)$. The term $We^{-i\omega t}$ raises $k-1$ to $k$, and $W^\dagger e^{i\omega t}$ lowers $k+1$ to $k$. The delta function has only the component $k=0$. Matching coefficients gives

$$A_nG_n-WG_{n-1}-W^\dagger G_{n+1}=\delta_{n0}\mathbf 1,\qquad A_n=E+n\hbar\omega-h-\Sigma(E+n\hbar\omega).$$

For leads with site energy $2J$ and hopping $-J$, removing the first site of a half-infinite lead leaves the same lead. Thus $\Sigma=J^2/(x-\Sigma)$ with $x=E-2J$, or $\Sigma^2-x\Sigma+J^2=0$. The root that vanishes at large $|E|$ in the upper half plane is

$$\Sigma=\tfrac12\left[x-\sqrt{x-2J}\,\sqrt{x+2J}\right].$$

It acts on the first and last sites. Inside the band $0<E<4J$ the escape rate, as an energy, is $\Gamma=-2\,\mathrm{Im}\,\Sigma=\sqrt{4J^2-x^2}$. Outside it $\Gamma=0$.

## The matrix continued fraction

Set $G_n=0$ for $|n|>N$ and repeat the hand elimination, keeping the order of the matrices. Suppose $G_{n+1}=R_{n+1}WG_n$. For $n\geq1$ the equation becomes

$$(A_n-W^\dagger R_{n+1}W)G_n=WG_{n-1}.$$

This has the assumed form one step further in. The lower side works likewise with $W$ and $W^\dagger$ exchanged. The algorithm is:

1. Start with $R_{N+1}=0$ and $L_{-N-1}=0$.
2. Work inwards: $R_n=[A_n-W^\dagger R_{n+1}W]^{-1}$ for $n=N,\dots,1$, and $L_n=[A_n-WL_{n-1}W^\dagger]^{-1}$ for $n=-N,\dots,-1$.
3. Close at the centre: $G_0=[A_0-W^\dagger R_1W-WL_{-1}W^\dagger]^{-1}$.
4. Work outwards: $G_n=R_nWG_{n-1}$ and $G_{-n}=L_{-n}W^\dagger G_{-n+1}$.

This is block Gaussian elimination of the truncated sideband matrix. The work grows as $NM^3$, against $N^3M^3$ for a dense solution that ignores the block structure. With $M=20$ and $N=30$ the measured times were 7 ms and 522 ms.

The inverses exist when $\mathrm{Im}\,E>0$. For any nonzero vector $v$, the imaginary part of $v^\dagger\mathcal Mv$ is then positive, where $\mathcal M$ is the truncated matrix or any of its outer diagonal parts: $\mathrm{Im}\,E$ and the leads contribute with the same sign, and the Hermitian remainder contributes nothing. No such matrix can send $v$ to zero, so each elimination step is possible. On the real axis a step can fail at an energy where an outer part has a bound state that does not leak into the leads. A small $\mathrm{Im}\,E$ then restores the inverse.

## What truncation leaves out

Let $G_k$ be the solution with more photons, and $G^{(N)}_{k,m}$ the blocks of the inverse cut at $N$. The larger solution obeys the equations with $|n|\le N$, except that the two edge equations contain extra terms, $W^\dagger G_{N+1}$ and $WG_{-N-1}$. Moving these to the right as sources gives

$$G_k-G_k^{(N)}=G^{(N)}_{k,N}W^\dagger G_{N+1}+G^{(N)}_{k,-N}WG_{-N-1}.$$

The hand example confirms the signs. Its five-state solution has $G_2=11/771$ and $G_{-2}=59/771$, and the three-state inverse has $G^{(1)}_{0,\pm1}=1/7,-3/7$. The right side is

$$\frac17\cdot\frac12\cdot\frac{11}{771}-\frac37\cdot\frac12\cdot\frac{59}{771}=-\frac{83}{5397},$$

which equals $649/771-6/7$. For the 20-site gate, the formula at $N=2$ reproduces the difference from $N=30$ with a largest relative deviation of $6\times10^{-13}$.

For $k=0$ each term holds two small factors: an amplitude between the centre and the edge, and the amplitude just beyond the edge. For $k=N$ the first factor need not be small. The outermost sidebands therefore converge later than the central one, and $N$ must exceed the largest $|k|$ of interest by a margin.

A sufficient condition for fast decay follows from norms. Define $d_n=|E+n\hbar\omega|-\|h\|-\|\Sigma\|$, and suppose $d_n\ge2\|W\|$ from some $n$ outwards. At the edge $\|R_N\|\le1/d_N$. If $\|R_{n+1}\|\le2/d_{n+1}$, then

$$\|W^\dagger R_{n+1}W\|\le\frac{2\|W\|^2}{d_{n+1}}\le\|W\|\le\frac{d_n}2,\qquad
\|R_n\|\le\frac1{d_n-d_n/2}=\frac2{d_n}.$$

The same holds for $L_n$. Each outward step then multiplies the amplitude by at most $2\|W\|/d_n$. Since $d_n$ grows as $|n|\hbar\omega$, the decay is factorial. The condition demands photons that soon carry the electron outside the band. In the gate example the band is $4J\approx569$ meV wide and the photon 4.1 meV, so the bound does not apply at the small $n$ that matter. There, convergence has to be observed by raising $N$.

## From amplitudes to current

Let a wave $e^{iqaj}$ of energy $E=2J-2J\cos qa$ arrive from the left, with $j=0$ the last lead site and $j=1$ the first gated site; $a$ is the site spacing. In the band $\Sigma=-Je^{iqa}$ and $\Gamma=2J\sin qa$. In sideband $k$ the lead contains $\delta_{k0}e^{iqaj}+r_ke^{-iq_kaj}$. Eliminating $r_k$ between $j=0$ and $j=1$ gives

$$\psi_0^{(k)}=e^{iq_ka}\psi_1^{(k)}+\delta_{k0}(1-e^{2iqa}).$$

Multiplied by the hopping $-J$, the first term is the self-energy. The second is a source $-J(1-e^{2iqa})=i\Gamma_0e^{iqa}$ on site 1. Hence $\psi^{(k)}_j=i\Gamma_0e^{iqa}(G_k)_{j1}$. The flux of a wave is its squared modulus times its velocity, which is proportional to $\Gamma_k=\Gamma(E+k\hbar\omega)$. Dividing by the incoming flux,

$$T_k=\Gamma_k\Gamma_0|(G_k)_{M1}|^2,\qquad
R_k=\left|\delta_{k0}-i\sqrt{\Gamma_k\Gamma_0}\,(G_k)_{11}\right|^2 .$$

The second formula uses $|r_k|=|\psi_1^{(k)}-\delta_{k0}e^{iqa}|$ for open channels.

Now the second puzzle of the opening can be settled. For real $E$ the truncated matrix satisfies $\mathcal M-\mathcal M^\dagger=i\hat\Gamma$, where $\hat\Gamma$ holds all escape rates. Multiplying by $\mathcal G^\dagger$ on the left and $\mathcal G=\mathcal M^{-1}$ on the right gives $i(\mathcal G-\mathcal G^\dagger)=\mathcal G^\dagger\hat\Gamma\mathcal G$. Its diagonal element at site 1, $k=0$ reads

$$-2\,\mathrm{Im}(G_0)_{11}=\sum_k\Gamma_k\left(|(G_k)_{11}|^2+|(G_k)_{M1}|^2\right).$$

Expanding the square in $R_0$ produces $1+2\Gamma_0\,\mathrm{Im}(G_0)_{11}$ plus quadratic terms. Multiplying the identity by $\Gamma_0$ shows that the extra pieces cancel, so $\sum_k(T_k+R_k)=1$ at every $N$. The truncated problem is itself a lossless scattering problem, but with too few channels.

For the cycle-averaged current, count outgoing minus incoming electrons in the right lead. Unitarity turns the reflected part into a loss by transmission to the left, so

$$I=\frac{2e}{h}\int dE\left[T^{\rightarrow}(E)f_L(E)-T^{\leftarrow}(E)f_R(E)\right],\qquad T=\sum_kT_k,$$

with the factor 2 for spin. The gate is mirror symmetric, so $T^\rightarrow=T^\leftarrow$ and no current is pumped at zero bias. If the bias changes only the occupations of the leads, the linear conductance at zero temperature is $(2e^2/h)T$ at the Fermi energy. A bias that also tilts the gate potential breaks the mirror symmetry, and the driven gate then pumps a current proportional to the bias. For the gate treated below, a linear potential drop across it, with the lead bands held fixed, lowers the conductance by about 3 %. If the lead bands shift with the bias as well, as in charge-neutral leads, the reduction is about 0.7 %.

## The terahertz gate

The chain is the effective-mass equation on a mesh of $a=2$ nm, with mass $0.067\,m_e$. Then $J=\hbar^2/(2ma^2)=142.16$ meV, and 40 nm holds 20 sites. The photon energy is 4.136 meV, and $W=2.5$ meV on each site. Errors below are relative to $G_0$ at $N=30$.

| $N$ | $T$ | error of $G_0$ |
|---|---|---|
| 0 | 0.7172 | 1.0 |
| 1 | 0.6045 | 0.21 |
| 2 | 0.5630 | 0.016 |
| 3 | 0.5605 | $5\times10^{-4}$ |
| 4 | 0.5605 | $1\times10^{-5}$ |
| 6 | 0.5605 | $2\times10^{-9}$ |

Successive steps from $N=1$ to 4 reduce the error by factors of about 13, 28 and 49, faster than a geometric law.

The values for the main channels, converged in $N$ on the 2 nm mesh, are given below. In the continuous wire they differ by up to 0.004.

| $k$ | $E+k\hbar\omega$ (meV) | $T_k$ | $R_k$ |
|---|---|---|---|
| −2 | 1.7 | 0.010 | 0.020 |
| −1 | 5.9 | 0.087 | 0.215 |
| 0 | 10.0 | 0.097 | 0.182 |
| 1 | 14.1 | 0.308 | 0.017 |
| 2 | 18.3 | 0.056 | 0.005 |

More than half of the transmitted electrons have absorbed one photon ($0.308/0.560=0.55$), while the reflected ones have mostly kept their energy or lost one photon. The channel $k=-3$ lies 2.4 meV below the band and carries no flux. It still belongs in the matrix, because an electron can visit it virtually and return.

The conductance is $77.48\ \mu\mathrm S\times0.5605=43.4\ \mu\mathrm S$. Halving the mesh step raises $T$ by 0.0023, so two digits, $T\approx0.56$, are justified for the continuous wire.

## Limits and an independent route

**No drive.** For a rectangular barrier $V_0<E$ of length $\ell$, matching plane waves gives

$$T=\left[1+\frac{V_0^2\sin^2q\ell}{4E(E-V_0)}\right]^{-1},\qquad q=\frac{\sqrt{2m(E-V_0)}}{\hbar},$$

which is 0.7209 here. The chain gives 0.7172 at 2 nm and 0.7200 at 1 nm. The error falls about fourfold, as expected for a second-order mesh.

**Slow drive.** When the barrier hardly changes during a crossing, $T$ should approach the average over frozen barriers. That average is 0.5358, and the Floquet result at 0.02 THz, with the same amplitude, agrees to within $2\times10^{-5}$. At 1 THz $T$ is higher by 0.025. A slow modulation of this size thus lowers $T$ from the static 0.717 by 0.181, somewhat more than the 0.157 found at 1 THz.

**Uniform drive without leads.** With $W=(V_1/2)\mathbf 1$ the drive commutes with $h$ and adds the phase $e^{-i\alpha(\sin\omega t-\sin\omega t')}$, where $\alpha=V_1/\hbar\omega$. Expand both factors in Bessel functions and write $t'=t-\tau$. The factor $e^{im\omega t'}$ splits into $e^{im\omega t}e^{-im\omega\tau}$, whose second part shifts the energy, so

$$G_k(E)=\sum_mJ_{k+m}(\alpha)J_m(\alpha)\,g(E-m\hbar\omega),$$

with $g$ the undriven function. An eight-site chain at $E=10+2i$ meV reproduces this to a relative $10^{-15}$. With static leads the formula fails, since the phase is not shared by the whole system.

**Time propagation.** Drive the chain by a source $se^{-izt/\hbar}$ with $\mathrm{Im}\,z>0$, and write $\psi=e^{-izt/\hbar}\phi$. Then

$$i\hbar\,\dot\phi=[H(t)-z]\phi+s .$$

The initial transient decays, and $\phi$ settles to $\sum_ke^{-ik\omega t}G_k(z)s$. This uses neither a sideband matrix nor a self-energy. With a 5 nm mesh, 300 explicit lead sites on each side and $\mathrm{Im}\,z=2.275$ meV, the components $|k|\le3$ agree with the continued fraction to $5\times10^{-12}$ of the largest element of $G_0$ in the source column.

## Beside a real wire

The parameters are roughly those of a cleaved-edge GaAs wire with a subband spacing near 20 meV, but a sharp 40 nm gate is an idealization. Rounding the edges of both barrier and drive with the profile $\frac12[1+\tanh(x/5\,\mathrm{nm})]$, which takes 11 nm to rise from 10 to 90 %, raises $T$ by 0.086, or 15 %, with the other settings fixed (by 0.084 on a 0.5 nm mesh). A linear ramp only 5 nm wide, centred on each edge, raises it by about 0.01; a gate lying farther from the electrons could change it more. A temperature of 4 K lowers $T$ by 0.004. Nonparabolicity makes the mass heavier, through both the motion along the wire and the confinement energy. For the motion along the wire alone, a nonparabolicity of 0.6 per eV raises $T$ by about 0.001, both with a uniformly heavier mass and in a two-band model where the mass follows the local kinetic energy. With 30 meV of confinement energy added, rough estimates of the increase lie between 0.005 and 0.008. About 0.4 % of the electrons leave with more than 20 meV, enough for a second subband at that spacing; if the spacing were below 18.3 meV, the channel $k=2$ would raise this share to about 6 %. At most about $3\times10^{-9}$ leave with the 36 meV needed to emit an optical phonon. The interaction between electrons is also omitted, although it is not small: the Coulomb energy at their mean spacing is 9.4 meV, or 0.94 of the electron energy, before screening by the gate. Its effect on $T$ has not been computed. The 43.4 μS is therefore the zero-temperature conductance of the one-electron model on the 2 nm mesh, for a bias that changes only the occupations of the leads. It is not a prediction for a device.

## Calculated quantities

```
effective mass 0.067 m_e, gate length 40 nm, mesh 2.0 nm
sites under gate 20, hopping J = 142.164 meV
barrier 8.0 meV, drive amplitude 5.0 meV, E = 10.0 meV
frequency 1.0 THz, photon energy 4.1357 meV, V1/photon = 1.2090
N | sum of T_k | relative error of G_0 | CF minus direct, relative | T+R-1
 0 | 0.71716259 | 9.96e-01 | 2.7e-14 | 0.0e+00
 1 | 0.60452307 | 2.10e-01 | 1.7e-14 | 2.2e-16
 2 | 0.56297269 | 1.56e-02 | 2.0e-14 | -1.1e-16
 3 | 0.56048847 | 5.48e-04 | 1.6e-14 | 1.3e-15
 4 | 0.56047769 | 1.11e-05 | 1.9e-14 | 4.4e-16
 6 | 0.56047798 | 2.33e-09 | 1.8e-14 | 4.4e-16
 8 | 0.56047798 | 2.85e-13 | 2.0e-14 | -6.7e-16
12 | 0.56047798 | 4.09e-17 | 1.9e-14 | -1.3e-15
error identity at N = 2: largest relative deviation 6.3e-13
norm bound, test chain: largest norm/bound = 0.493
isolated chain against Bessel sum: relative error 7.6e-16
time propagation (5 nm mesh, Im E = 2.275 meV): relative error 5.2e-12
static barrier T: formula 0.72088, mesh 2 nm 0.71716, mesh 1 nm 0.71996
frozen-gate average T 0.53583; Floquet at 0.02 THz 0.53582
k | outgoing energy (meV) | T_k | R_k
-3 |  -2.407 | -0.000000 | 0.000000
-2 |   1.729 | 0.009766 | 0.019516
-1 |   5.864 | 0.086698 | 0.214797
 0 |  10.000 | 0.097360 | 0.181580
 1 |  14.136 | 0.308402 | 0.017113
 2 |  18.271 | 0.055522 | 0.005217
 3 |  22.407 | 0.002657 | 0.001187
 4 |  26.543 | 0.000072 | 0.000107
total transmission left to right 0.560478, right to left 0.560478
zero-temperature conductance 43.426 uS (2e^2/h = 77.481 uS)
mesh 2 nm -> 1 nm: total T 0.562787, shift +0.002309
temperature 4 K (kT = 0.3447 meV): T 0.55619, shift -0.00429
nonparabolic mass 0.06740 m_e (rough 0.6 per eV): shift +0.00071
gate edges softened over 5 nm: T 0.64691, shift +0.08643
probability of leaving above 20 meV (rough second subband energy): 4.03e-03
probability of leaving above 36 meV (rough optical phonon energy): 2.59e-09
electron density 0.0844 per nm, relative permittivity 12.9
Coulomb energy at mean spacing 9.42 meV, ratio to E 0.94
time at N = 30: continued fraction 7.4 ms, dense direct solution 521.6 ms
```
